# Why finite strain leaves a minority domain on stepped Si(001): test program

```python
"""Minority stress domain on stepped Si(001) under anisotropic strain.

Result under test: with sharp domain boundaries and a fixed period L (two steps),
the equilibrium minority width is
    d = (L/pi) * arctan(pi*K*F/(L*e)),   K = (1-nu)/(pi*mu),
which is positive for every finite strain difference e = eps_yy - eps_xx > 0.
F  : surface stress difference (along minus across the dimer bond), N/m
mu, nu : shear modulus and Poisson ratio of the substrate
w  : combined core half-width of two Lorentzian-smoothed boundaries
With w > 0 the repulsion is bounded. For static straight steps with no extra
energy cost of merging, a finite strain then removes the domain.
Energies are per period and per unit step length. SI units inside.
"""
import numpy as np
from numpy.polynomial import laguerre
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import ai_zeros

nm = 1e-9
eV = const.e

# Rough silicon-like inputs
s_par, s_perp = 0.8, -0.2            # N/m, along and across the dimer bond
F = s_par - s_perp
mu, nu = 65e9, 0.22
L = 200 * nm
core = 0.4 * nm
C11, C12, C44 = 166e9, 64e9, 80e9    # cubic stiffnesses, rough
temperature = 900.0
stiffness = 0.3 * eV / nm            # assumed effective stiffness, one mobile step
height = 0.136 * nm                  # single step height, rough
K = (1 - nu) / (np.pi * mu)


def surface_response(c11, c13, c33, c55, size=12):
    """Surface u_x for unit tangential traction cos(x), by energy minimization.

    u_x = U(z) cos x and u_z = W(z) sin x, expanded in Laguerre functions.
    """
    y, weight = laguerre.laggauss(40)
    weight = weight / 2              # depth z = y/2, common factor exp(-2z)
    P = laguerre.lagvander(y, size - 1)
    dP = np.array([2 * laguerre.lagval(y, laguerre.lagder(row))
                   for row in np.eye(size)]).T
    D = dP - P                       # derivative of P*exp(-z), without exp(-z)
    PP = P.T @ (weight[:, None] * P)
    DD = D.T @ (weight[:, None] * D)
    PD = P.T @ (weight[:, None] * D)
    cross = -c13 * PD + c55 * PD.T
    H = np.block([[c11 * PP + c55 * DD, cross],
                  [cross.T, c33 * DD + c55 * PP]])
    load = np.concatenate([np.ones(size), np.zeros(size)])
    scale = c55
    return load @ np.linalg.solve(H / scale, load) / scale


# Elastic response: variational solution against the isotropic formula
lam = 2 * mu * nu / (1 - 2 * nu)
R_iso = surface_response(lam + 2 * mu, lam, lam + 2 * mu, mu)
assert abs(R_iso / (np.pi * K) - 1) < 1e-8

# Cubic crystal, x along [110], z along [001]
c11r = (C11 + C12) / 2 + C44
c12r = (C11 + C12) / 2 - C44
R_cubic = surface_response(c11r, C12, C11, C44)
beta = np.linalg.inv(np.array([[c11r, C12], [C12, C11]]))
root_sum = np.sqrt((2 * beta[0, 1] + 1 / C44) / beta[0, 0]
                   + 2 * np.sqrt(beta[1, 1] / beta[0, 0]))
assert abs(R_cubic / (beta[0, 0] * root_sum) - 1) < 1e-5
compliance = np.linalg.inv(np.array([[c11r, c12r, C12],
                                     [c12r, c11r, C12],
                                     [C12, C12, C11]]))
nu_plane = -compliance[0, 1] / compliance[0, 0]

# Explicit stress profiles on a grid, energies from their Fourier transform
N = 16384
h = L / N
k = 2 * np.pi * np.arange(N // 2 + 1) / L
index = np.arange(N)


def profile(n, widths):
    """Relaxation energies for the core widths, and mean sxx and syy."""
    minority = index < n
    sxx = np.where(minority, s_perp, s_par)
    syy = np.where(minority, s_par, s_perp)
    power = k * np.abs(np.fft.rfft(sxx) / N) ** 2
    relax = [-L * R_iso * np.sum(power * np.exp(-w * k)) for w in widths]
    return relax + [sxx.mean(), syy.mean()]


def energy_formula(d, w):
    ratio = np.sin(np.pi * d / L) / np.sinh(np.pi * w / L)
    return -0.5 * K * F**2 * np.log(1 + ratio**2)


def sharp_width(e):
    return L / np.pi * np.arctan(np.pi * K * F / (L * e))


thin = 0.1 * nm
for n in (80, 800, 5000, N // 2):
    got = profile(n, [thin, core])
    assert abs(got[0] / energy_formula(n * h, thin) - 1) < 2e-3
    assert abs(got[1] / energy_formula(n * h, core) - 1) < 2e-3
# Sharp-boundary logarithm is the thin-core limit
d_test = 20 * nm
sharp_log = -K * F**2 * np.log(L / (np.pi * thin) * np.sin(np.pi * d_test / L))
assert abs(profile(round(d_test / h), [thin])[0] / sharp_log - 1) < 2e-3

table = np.array([profile(n, [thin, core]) for n in range(820)])
widths = np.arange(820) * h


def best_width(column, exx, eyy):
    total = table[:, column] + L * (table[:, 2] * exx + table[:, 3] * eyy)
    return widths[np.argmin(total)]


# Equilibrium width by direct search; only eyy - exx may matter
for e in (0.5e-3, 1e-3):
    for share in (0.0, 0.7, 1.0):
        found = best_width(0, -share * e, (1 - share) * e)
        assert abs(found / sharp_width(e) - 1) < 6e-3

# Finite core: bounded repulsion, and collapse at a finite strain
max_force = np.max(-np.gradient(table[:, 1], h))
spinodal = K * F / (2 * core)
assert abs(max_force / F / spinodal - 1) < 5e-3
tau = brentq(lambda t: 0.5 * np.log(1 + t) - t / (1 + t), 1, 10)
s_collapse = np.sqrt(tau) / (1 + tau)
e_collapse = s_collapse * K * F / core
d_collapse = np.sqrt(tau) * core
assert best_width(1, -1.03 * e_collapse, 0) == 0
assert abs(best_width(1, -0.99 * e_collapse, 0) / d_collapse - 1) < 0.1

# Three step pairs free to move, units K*F^2 = 1 and mean period 1
signs = np.array([1, -1, 1, -1, 1, -1])
pairs_i, pairs_j = np.triu_indices(6, 1)


def free_gaps(v):
    g = np.exp(v - v.max())
    return 3 * g / g.sum()


def free_energy(v, drive):
    gaps = free_gaps(v)
    pos = np.concatenate([[0], np.cumsum(gaps)[:-1]])
    dist = pos[pairs_j] - pos[pairs_i]
    logs = np.log(2 * np.sin(np.pi * dist / 3))
    return np.sum(signs[pairs_i] * signs[pairs_j] * logs) + drive * gaps[::2].sum()


rng = np.random.default_rng(3)
free_error = 0.0
for drive in (1.5, 8.0):
    fit = minimize(free_energy, rng.normal(0, 0.5, 6), args=(drive,),
                   method="BFGS", options={"gtol": 1e-7})
    gaps = free_gaps(fit.x)
    expected = np.arctan(np.pi / drive) / np.pi
    target = np.array([expected, 1 - expected] * 3)
    free_error = max(free_error, np.max(np.abs(gaps - target)))
assert free_error < 2e-3

# Alternating clusters shrinking together: energy slope in ln(size)
for n in range(2, 7):
    x = np.sort(rng.random(n))
    q = (-1.0) ** np.arange(n)
    i, j = np.triu_indices(n, 1)
    cluster = [np.sum(q[i] * q[j] * np.log(size * (x[j] - x[i])))
               for size in (1e-3, 1e-6)]
    slope = (cluster[1] - cluster[0]) / np.log(1e-3)
    assert abs(slope - (q.sum() ** 2 - n) / 2) < 1e-9 and slope < 0

# Thermal wandering: relative step coordinate as a line in a potential
kT = const.k * temperature
line_c = kT**2 / (2 * stiffness)
grid = np.linspace(0, L, 8001)[1:-1]
dx = grid[1] - grid[0]


def thermal_width(e, log_strength):
    potential = F * e * grid - log_strength * np.log(np.sin(np.pi * grid / L))
    unit = line_c / dx**2
    _, vec = eigh_tridiagonal(2 + potential / unit, -np.ones(len(grid) - 1),
                              select="i", select_range=(0, 0))
    prob = vec[:, 0] ** 2
    return np.sum(prob * grid) / prob.sum()


airy = -2 / 3 * ai_zeros(1)[0][0] * (line_c / (F * 1e-3)) ** (1 / 3)
no_log = thermal_width(1e-3, 0.0)
assert abs(no_log / airy - 1) < 5e-3

# Force couples of arm s at distance r repel as K*(f*s)^2/r^2
arm, r = 0.01, 1.0
four_forces = 2 * np.log(r) - np.log(r + arm) - np.log(r - arm)
assert abs(four_forces / (arm / r) ** 2 - 1) < 1e-3

e0 = 1e-3
d0 = sharp_width(e0)
print(f"surface stress along, across dimer bond: {s_par:.1f}, {s_perp:.1f} N/m")
print(f"stress difference F: {F:.2f} N/m = {F * nm**2 / eV:.2f} eV/nm^2")
print(f"shear modulus: {mu / 1e9:.0f} GPa, Poisson ratio: {nu:.2f}")
print(f"period L: {L / nm:.0f} nm, combined core half-width w: {core / nm:.1f} nm")
print(f"K: {K * 1e12:.3f} x 1e-12 m^2/N")
print(f"length K*F: {K * F / nm:.5f} nm")
print(f"log energy scale K*F^2: {K * F**2 * nm / eV:.4f} eV/nm")
print("strain difference (%), sharp width (nm), minority fraction (%),"
      " thermal mean width (nm)")
for e in (1e-4, 3e-4, 1e-3, 3e-3, 1e-2):
    d = sharp_width(e)
    print(f"  {100 * e:5.2f}  {d / nm:8.3f}  {100 * d / L:7.3f}"
          f"  {thermal_width(e, K * F**2) / nm:8.3f}")
print(f"large-strain estimate K*F/e at 0.1 %: {K * F / e0 / nm:.3f} nm")
print(f"closing force F*e at 0.1 %: {F * e0 * nm**2 / eV:.5f} eV/nm^2")
print(f"strain difference where K*F/e equals w: {100 * K * F / core:.3f} %")
print(f"finite core, minimum disappears at: {100 * spinodal:.3f} %")
print(f"finite core, collapse factor s: {s_collapse:.4f}")
print(f"finite core, d = 0 becomes favoured at: {100 * e_collapse:.3f} %")
print(f"finite core, width just before that: {d_collapse / nm:.3f} nm")
print(f"three free pairs, largest gap error: {free_error:.1e} periods")
print(f"cubic stiffnesses C11, C12, C44: {C11 / 1e9:.0f}, {C12 / 1e9:.0f},"
      f" {C44 / 1e9:.0f} GPa")
print(f"cubic over isotropic K: {R_cubic / R_iso:.3f}")
print(f"in-plane Poisson ratio, load along [110]: {nu_plane:.3f}")
print(f"temperature: {temperature:.0f} K, kT: {kT / eV:.4f} eV")
print(f"step stiffness: {stiffness * nm / eV:.2f} eV/nm")
print(f"thermal mean width at 0.1 % without log repulsion: {no_log / nm:.3f} nm")
print(f"step height: {height / nm:.3f} nm")
print(f"height-couple force over log force at 0.1 % (moment F*height):"
      f" {2 * (height / d0) ** 2:.4f}")
print(f"bulk stress difference 2*mu*e at 0.1 % (isotropic, too low for Si): {2 * mu * e0 / 1e6:.0f} MPa")
print(f"bulk stress difference at collapse (isotropic, too low for Si): {2 * mu * e_collapse / 1e6:.0f} MPa")
print("every check passed")
```

Running it gives:

```
surface stress along, across dimer bond: 0.8, -0.2 N/m
stress difference F: 1.00 N/m = 6.24 eV/nm^2
shear modulus: 65 GPa, Poisson ratio: 0.22
period L: 200 nm, combined core half-width w: 0.4 nm
K: 3.820 x 1e-12 m^2/N
length K*F: 0.00382 nm
log energy scale K*F^2: 0.0238 eV/nm
strain difference (%), sharp width (nm), minority fraction (%), thermal mean width (nm)
   0.01    34.404   17.202    34.799
   0.03    12.567    6.283    13.021
   0.10     3.815    1.908     4.300
   0.30     1.273    0.637     1.876
   1.00     0.382    0.191     0.997
large-strain estimate K*F/e at 0.1 %: 3.820 nm
closing force F*e at 0.1 %: 0.00624 eV/nm^2
strain difference where K*F/e equals w: 0.955 %
finite core, minimum disappears at: 0.477 %
finite core, collapse factor s: 0.4024
finite core, d = 0 becomes favoured at: 0.384 %
finite core, width just before that: 0.792 nm
three free pairs, largest gap error: 5.7e-07 periods
cubic stiffnesses C11, C12, C44: 166, 64, 80 GPa
cubic over isotropic K: 0.919
in-plane Poisson ratio, load along [110]: 0.061
temperature: 900 K, kT: 0.0776 eV
step stiffness: 0.30 eV/nm
thermal mean width at 0.1 % without log repulsion: 1.825 nm
step height: 0.136 nm
height-couple force over log force at 0.1 % (moment F*height): 0.0025
bulk stress difference 2*mu*e at 0.1 % (isotropic, too low for Si): 130 MPa
bulk stress difference at collapse (isotropic, too low for Si): 500 MPa
every check passed
```
